**Massless-shell elimination and dielectric response of a rock-salt shell model**

The program tests the effective dynamical matrix $D=M^{-1/2}[R+ZCZ-(R+ZCY)(R+K+YCY)^{-1}(R+YCZ)]M^{-1/2}$, where $M$ holds the ion masses, $Z$ the total charges, $Y$ the shell charges, $K$ the core-shell springs, $R$ the short-range constants and $C$ the Coulomb matrix. It also tests the reduced charge $Z^*=Z-R'd$ and the pair polarizability $\alpha=c(Y_1^2/k_1+Y_2^2/k_2-R'd^2)$, with $1/R'=1/R_0+1/k_1+1/k_2$, $d=Y_1/k_1-Y_2/k_2$, $R_0$ the short-range constant at zero wavevector and $c=e^2/4\pi\varepsilon_0$. A nonlinear energy of point cores and shells is differentiated numerically, and its massless-shell modes, found without elimination, are asserted to agree with $D$ at Γ and X. The dielectric response of the same energy is asserted to reproduce $Z^*$, $\alpha$, the single-ion polarizabilities and the static dielectric constant. Further assertions cover the Ewald sums, the long-wave optical modes, the linear effect of a small shell mass, and the lowering of frequencies relative to rigid ions at four wavevectors. For the chosen parameters the output gives $Z^*=0.833$ and $\alpha=3.319$ Å$^3$, with optical frequencies of 4.32 and 7.85 THz. When the repulsion acts between cores instead of shells, the charge returns to 1 and the free-ion polarizabilities add to 3.480 Å$^3$.

## Numerical verification

```python
"""Shell model of a rock-salt crystal: elimination of massless shells.

Result under test, with u = core displacement, w = shell minus core:
  D = M^-1/2 [R+ZCZ - (R+ZCY)(R+K+YCY)^-1 (R+YCZ)] M^-1/2
and at long wavelength, with 1/Rp = 1/R0 + 1/k1 + 1/k2, d = Y1/k1 - Y2/k2:
  reduced charge      Zstar = Z - Rp*d
  polarizability      alpha = c*(Y1^2/k1 + Y2^2/k2 - Rp*d^2)
Z: total ion charges, Y: shell charges, K: core-shell springs,
R: short-range matrix (shell to shell), C: Coulomb matrix, M: masses,
R0: short-range constant at q=0, c = e^2/(4 pi eps0).
Units: angstrom, eV, atomic mass unit, elementary charge.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, block_diag
from scipy.special import erf, erfc

pi = np.pi
c = sc.e / (4 * pi * sc.epsilon_0) * 1e10          # eV angstrom
to_thz = np.sqrt(sc.e / 1e-20 / sc.atomic_mass) / (2 * pi * 1e12)

# model parameters
r0, rho, Z = 2.8, 0.30, 1.0
charge = np.array([Z, -Z])
Y = np.array([-2.0, -2.5])
k = np.array([120.0, 30.0])
mass = np.array([25.0, 35.0])
X = charge - Y
v = 2 * r0**3
primitive = r0 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.0]])
tau = np.array([[0, 0, 0], [r0, 0, 0.0]])

# Madelung constant (fast series) and equilibrium short-range constants
odd = np.arange(1, 30, 2)
mm, nn = np.meshgrid(odd, odd)
madelung = 12 * pi * np.sum(np.cosh(pi / 2 * np.sqrt(mm**2 + nn**2))**-2.0)
B = -madelung * Z**2 * c / (6 * r0**3)
A = -B * r0 / rho
R0 = 2 * A + 4 * B
born_mayer = -B * r0 * rho * np.exp(r0 / rho)      # prefactor in eV

# explicit sum over a cube with fractional surface charges
n = np.arange(-12, 13)
wt = np.where(abs(n) == 12, 0.5, 1.0)
gx, gy, gz = np.meshgrid(n, n, n, indexing="ij")
wcube = wt[:, None, None] * wt[None, :, None] * wt[None, None, :]
dist = np.sqrt(gx**2 + gy**2 + gz**2)
sign = 1 - 2 * ((gx + gy + gz) % 2)
ok = dist > 0
assert abs(-np.sum((wcube * sign)[ok] / dist[ok]) - madelung) < 1e-3


def lattice_points(vectors, radius):
    g = np.arange(-8, 9)
    idx = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
    pts = idx @ vectors
    return pts[np.linalg.norm(pts, axis=1) < radius]


R_prim = lattice_points(primitive, 15.0)
G_prim = lattice_points(2 * pi * np.linalg.inv(primitive).T, 8.0)


def coulomb_matrix(q, eta=0.6):
    """6x6 Coulomb matrix in 1/angstrom^3; macroscopic field omitted at q=0."""
    C = np.zeros((6, 6))
    kv = G_prim + q
    k2 = np.sum(kv**2, axis=1)
    use = k2 > 1e-16
    kv, k2, G = kv[use], k2[use], G_prim[use]
    for i in range(2):
        for j in range(2):
            sep = tau[j] - tau[i]
            f = 4 * pi / v * np.exp(-k2 / (4 * eta**2)) / k2 * np.cos(G @ sep)
            blk = np.einsum("g,ga,gb->ab", f, kv, kv)
            if i == j:
                blk -= np.eye(3) * 4 * eta**3 / (3 * np.sqrt(pi))
            x = R_prim + sep
            r = np.linalg.norm(x, axis=1)
            x, r = x[r > 1e-9], r[r > 1e-9]
            # g(r) = erfc(eta r)/r: slope = g'/r, curv = g''
            gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * r)**2)
            slope = -(erfc(eta * r) / r**2 + gauss / r) / r
            curv = 2 * erfc(eta * r) / r**3 + 2 * gauss * (1 / r**2 + eta**2)
            ph = np.cos(x @ q)
            radial = ph * (curv - slope) / r**2
            blk -= np.einsum("r,ra,rb->ab", radial, x, x)
            blk -= np.eye(3) * np.sum(ph * slope)
            C[3*i:3*i+3, 3*j:3*j+3] = blk
    return C


def blocks(q, spring):
    cs = np.cos(np.asarray(q) * r0)
    cross = -np.diag(2 * A * cs + 2 * B * (cs.sum() - cs))
    R = np.block([[R0 * np.eye(3), cross], [cross, R0 * np.eye(3)]])
    C = c * coulomb_matrix(np.asarray(q, float))
    Zm, Ym = np.diag(np.repeat(charge, 3)), np.diag(np.repeat(Y, 3))
    return (R + Zm @ C @ Zm, R + Zm @ C @ Ym,
            R + np.diag(np.repeat(spring, 3)) + Ym @ C @ Ym)


def omega2(q, spring=k):
    """Eigenvalues of the effective dynamical matrix."""
    uu, uw, ww = blocks(q, spring)
    assert np.linalg.eigvalsh(ww)[0] > 0
    root = np.sqrt(np.repeat(mass, 3))
    D = (uu - uw @ np.linalg.solve(ww, uw.T)) / np.outer(root, root)
    return np.linalg.eigvalsh(D)


def massless_modes(H, M, count):
    """Finite eigenvalues of H x = lam M x for singular M, no elimination."""
    shift = 0.1
    nu = eigh(M, H + shift * M, eigvals_only=True)[-count:]
    return np.sort(1 / nu - shift)


def make_energy(cell, ref, species, contact="shell", eta=0.6):
    """Nonlinear energy of point cores and shells in a periodic cell."""
    N = len(ref)
    vol = abs(np.linalg.det(cell))
    Rv = lattice_points(cell, 15.0)
    G = lattice_points(2 * pi * np.linalg.inv(cell).T, 8.0)
    G = G[np.linalg.norm(G, axis=1) > 1e-9]
    G2 = np.sum(G**2, axis=1)
    wG = 2 * pi / vol * np.exp(-G2 / (4 * eta**2)) / G2
    qs = np.concatenate([X[species], Y[species]])
    I, J = np.triu_indices(2 * N, 1)
    home = np.linalg.norm(Rv, axis=1) < 1e-9
    own = (J == I + N)[:, None] & home[None, :]
    off = N if contact == "shell" else 0
    bonds = [(i + off, j + off, t) for i in range(N) for j in range(N)
             if species[i] == 0 and species[j] == 1 for t in Rv
             if abs(np.linalg.norm(ref[j] - ref[i] + t) - r0) < 1e-6]
    bi = np.array([b[0] for b in bonds])
    bj = np.array([b[1] for b in bonds])
    bt = np.array([b[2] for b in bonds])

    def energy(flat):
        p = flat.reshape(-1, 3)
        arg = p @ G.T
        e = wG @ ((qs @ np.cos(arg))**2 + (qs @ np.sin(arg))**2)
        sep = (p[J] - p[I])[:, None, :] + Rv[None, :, :]
        r = np.maximum(np.sqrt(np.sum(sep**2, axis=2)), 1e-8)
        pot = erfc(eta * r) / r
        pot[own] = -erf(eta * r[own]) / r[own]
        e = c * (e + (qs[I] * qs[J]) @ pot.sum(axis=1))
        length = np.linalg.norm(p[bj] - p[bi] + bt, axis=1)
        e += born_mayer * np.sum(np.exp(-length / rho))
        return e + 0.5 * np.sum(k[species][:, None] * (p[N:] - p[:N])**2)
    return energy


def hessian(energy, ref, h=1e-3):
    x0 = np.concatenate([ref, ref]).ravel()
    size = len(x0)
    H = np.zeros((size, size))
    step = h * np.eye(size)
    for i in range(size):
        for j in range(i, size):
            a, b = step[i] + step[j], step[i] - step[j]
            if i == j:
                val = energy(x0 + a) - 2 * energy(x0) + energy(x0 - a)
            else:
                val = (energy(x0 + a) + energy(x0 - a)
                       - energy(x0 + b) - energy(x0 - b))
            H[i, j] = H[j, i] = val / (4 * h * h)
    return H


def response(H):
    """Born charge, eps_inf, eps_0, ion dipoles per field from a Hessian."""
    Hss, Hsc = H[6:, 6:], H[6:, :6]
    y = np.zeros(6)
    y[[0, 3]] = Y
    shell = np.linalg.solve(Hss, y)
    eps_inf = 1 + 4 * pi * c * (y @ shell) / v
    ion_dip = c * Y * shell[[0, 3]]
    move = -np.linalg.solve(Hss, Hsc[:, 0])
    born = X[0] + y @ move
    full = np.zeros(12)
    full[[0, 3, 6, 9]] = np.concatenate([X, Y])
    inv = np.linalg.pinv(H, rcond=1e-4, hermitian=True)
    eps_0 = 1 + 4 * pi * c * (full @ inv @ full) / v
    return born, eps_inf, eps_0, ion_dip


# derived long-wave formulas
Rp = 1 / (1 / R0 + np.sum(1 / k))
d = Y[0] / k[0] - Y[1] / k[1]
Zstar = Z - Rp * d
free = c * Y**2 / k
alpha = free.sum() - c * Rp * d**2
ion_alpha = c * Y / k * (Y - Rp * d * np.array([1, -1]))
alpha_disp = c * Zstar**2 / Rp


def clausius(a):
    x = 4 * pi * a / (3 * v)
    return (1 + 2 * x) / (1 - x)


eps_inf, eps_0 = clausius(alpha), clausius(alpha + alpha_disp)
Zborn = Zstar * (eps_inf + 2) / 3
mu = mass[0] * mass[1] / mass.sum()
pref = 4 * pi * c / (9 * v) * Zstar**2 * (eps_inf + 2)
to2 = (Rp - pref) / mu
lo2 = (Rp + 2 * pref / eps_inf) / mu

# Coulomb matrix: splitting independence and long-wave limit
q_gen = np.array([0.31, 0.17, 0.08])
assert np.allclose(coulomb_matrix(q_gen, 0.5), coulomb_matrix(q_gen, 0.65),
                   atol=1e-8)
q_small = np.array([1e-3, 0, 0])
limit = 4 * pi / v * np.diag([2 / 3, -1 / 3, -1 / 3])
assert np.allclose(coulomb_matrix(q_small), np.kron(np.ones((2, 2)), limit),
                   atol=1e-5)

# elimination against exact singular-mass problem and light shells
uu, uw, ww = blocks(q_gen, k)
H_q = np.block([[uu, uw], [uw.T, ww]])
M6 = np.diag(np.repeat(mass, 3))
lam = omega2(q_gen)
assert np.allclose(massless_modes(H_q, block_diag(M6, 0 * M6), 6), lam,
                   rtol=1e-8, atol=1e-10)
dev = []
for frac in (1e-3, 1e-4):
    M12 = np.block([[M6, frac * M6], [frac * M6, frac * M6]])
    light = eigh(H_q, M12, eigvals_only=True)[:6]
    dev.append(np.max(abs(light / lam - 1)))
assert abs(dev[0] / dev[1] - 10) < 0.3

# nonlinear energy: modes of a doubled cell contain Gamma and X
X_pt = np.array([pi / r0, 0, 0])
L_pt = np.ones(3) * pi / (2 * r0)
double = r0 * np.array([[2, 0, 0], [0, 1, 1], [0, 1, -1.0]])
ref4 = r0 * np.array([[0, 0, 0], [1, 0, 0], [1, 1, 0], [2, 1, 0.0]])
spec4 = np.array([0, 1, 0, 1])
H24 = hessian(make_energy(double, ref4, spec4), ref4)
M24 = np.diag(np.concatenate([np.repeat(mass[spec4], 3), np.zeros(12)]))
modes = massless_modes(H24, M24, 12)
expected = np.sort(np.concatenate([omega2(np.zeros(3)), omega2(X_pt)]))
mode_error = np.max(abs(modes - expected))
assert mode_error < 1e-4 * expected[-1]

# dielectric response of the nonlinear energy
spec2 = np.array([0, 1])
H12 = hessian(make_energy(primitive, tau, spec2), tau)
zb, ei, e0, dip = response(H12)
Z_num = 3 * zb / (ei + 2)
alpha_num = 3 * v / (4 * pi) * (ei - 1) / (ei + 2)
assert abs(Z_num - Zstar) < 1e-4
assert abs(alpha_num / alpha - 1) < 1e-4
assert np.allclose(dip * 3 / (ei + 2), ion_alpha, rtol=1e-4)
assert abs(e0 / eps_0 - 1) < 1e-3

# same repulsion between cores: charge unreduced, free polarizabilities add
Hcore = hessian(make_energy(primitive, tau, spec2, "core"), tau)
zc, ec, _, _ = response(Hcore)
Z_core = 3 * zc / (ec + 2)
alpha_core = 3 * v / (4 * pi) * (ec - 1) / (ec + 2)
assert abs(Z_core - Z) < 1e-4
assert abs(alpha_core / free.sum() - 1) < 1e-4

# long-wave optical modes and Lyddane-Sachs-Teller relation
near = omega2(q_small)
assert np.allclose(near[3:], [to2, to2, lo2], rtol=1e-4)
assert abs(near[5] / near[3] / (e0 / ei) - 1) < 1e-3

# rigid ions: very stiff core-shell springs; shells never raise a frequency
stiff = np.array([1e8, 1e8])
table = {}
for name, q in (("Gamma", q_small), ("X", X_pt), ("L", L_pt), ("gen", q_gen)):
    soft, hard = omega2(q), omega2(q, stiff)
    assert np.all(soft <= hard + 1e-9)
    assert soft[0] > 0
    table[name] = (to_thz * np.sqrt(soft), to_thz * np.sqrt(hard))


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("nearest-neighbour distance r0", r0, "angstrom")
show("repulsion length", rho, "angstrom")
show("cell volume v", v, "angstrom^3")
print("total charges Z1, Z2:", charge, "e")
print("core charges X1, X2:", X, "e")
print("shell charges Y1, Y2:", Y, "e")
print("springs k1, k2:", k, "eV/angstrom^2")
print("masses M1, M2:", mass, "u")
show("reduced mass", mu, "u")
show("c = e^2/(4 pi eps0)", c, "eV angstrom")
show("Madelung constant", madelung)
show("A", A, "eV/angstrom^2")
show("B", B, "eV/angstrom^2")
show("R0", R0, "eV/angstrom^2")
show("R' (series springs)", Rp, "eV/angstrom^2")
show("d = Y1/k1 - Y2/k2", d, "e angstrom^2/eV")
show("cation term -R'Y1/k1 in Z*", -Rp * Y[0] / k[0], "e")
show("anion term +R'Y2/k2 in Z*", Rp * Y[1] / k[1], "e")
show("reduced charge Z*, formula", Zstar, "e")
show("reduced charge Z*, from energy", Z_num, "e")
show("Z* with core-core repulsion", Z_core, "e")
show("free cation polarizability", free[0], "angstrom^3")
show("free anion polarizability", free[1], "angstrom^3")
show("sum of free polarizabilities", free.sum(), "angstrom^3")
show("cation polarizability in crystal", ion_alpha[0], "angstrom^3")
show("anion polarizability in crystal", ion_alpha[1], "angstrom^3")
show("alpha per ion pair, formula", alpha, "angstrom^3")
show("alpha per ion pair, from energy", alpha_num, "angstrom^3")
show("alpha with core-core repulsion", alpha_core, "angstrom^3")
show("displacement polarizability", alpha_disp, "angstrom^3")
show("eps_inf, formula", eps_inf)
show("eps_0, formula", eps_0)
show("eps_0, from energy", e0)
show("Born charge", Zborn, "e")
show("TO frequency, formula", to_thz * np.sqrt(to2), "THz")
show("LO frequency, formula", to_thz * np.sqrt(lo2), "THz")
show("(LO/TO)^2", lo2 / to2)
show("eps_0/eps_inf", eps_0 / eps_inf)
for name in ("Gamma", "X", "L"):
    first = 3 if name == "Gamma" else 0
    for kind, f in zip(("shell", "rigid"), table[name]):
        print(f"{name} {kind} modes (THz):",
              " ".join(f"{x:.3f}" for x in f[first:]))
show("largest omega^2 error, Gamma and X", mode_error, "eV/(angstrom^2 u)")
show("relative omega^2 shift, shell mass 1e-3 M", dev[0])
show("relative omega^2 shift, shell mass 1e-4 M", dev[1])
print("checks complete")
```

Output:

```
nearest-neighbour distance r0: 2.8 angstrom
repulsion length: 0.3 angstrom
cell volume v: 43.904 angstrom^3
total charges Z1, Z2: [ 1. -1.] e
core charges X1, X2: [3.  1.5] e
shell charges Y1, Y2: [-2.  -2.5] e
springs k1, k2: [120.  30.] eV/angstrom^2
masses M1, M2: [25. 35.] u
reduced mass: 14.583 u
c = e^2/(4 pi eps0): 14.4 eV angstrom
Madelung constant: 1.7476
A: 1.7832 eV/angstrom^2
B: -0.19106 eV/angstrom^2
R0: 2.8021 eV/angstrom^2
R' (series springs): 2.5092 eV/angstrom^2
d = Y1/k1 - Y2/k2: 0.066667 e angstrom^2/eV
cation term -R'Y1/k1 in Z*: 0.04182 e
anion term +R'Y2/k2 in Z*: -0.2091 e
reduced charge Z*, formula: 0.83272 e
reduced charge Z*, from energy: 0.83272 e
Z* with core-core repulsion: 1 e
free cation polarizability: 0.47999 angstrom^3
free anion polarizability: 2.9999 angstrom^3
sum of free polarizabilities: 3.4799 angstrom^3
cation polarizability in crystal: 0.52013 angstrom^3
anion polarizability in crystal: 2.7992 angstrom^3
alpha per ion pair, formula: 3.3193 angstrom^3
alpha per ion pair, from energy: 3.3193 angstrom^3
alpha with core-core repulsion: 3.4799 angstrom^3
displacement polarizability: 3.9794 angstrom^3
eps_inf, formula: 2.3904
eps_0, formula: 7.88
eps_0, from energy: 7.88
Born charge: 1.2187 e
TO frequency, formula: 4.3228 THz
LO frequency, formula: 7.8486 THz
(LO/TO)^2: 3.2965
eps_0/eps_inf: 3.2965
Gamma shell modes (THz): 4.323 4.323 7.849
Gamma rigid modes (THz): 4.893 4.893 9.644
X shell modes (THz): 2.425 2.425 4.053 4.449 4.449 4.863
X rigid modes (THz): 2.825 2.825 5.203 5.203 5.260 6.566
L shell modes (THz): 3.359 3.359 3.686 3.686 4.995 7.092
L rigid modes (THz): 3.360 3.360 3.975 3.975 6.011 7.112
largest omega^2 error, Gamma and X: 7.5547e-07 eV/(angstrom^2 u)
relative omega^2 shift, shell mass 1e-3 M: 0.00025236
relative omega^2 shift, shell mass 1e-4 M: 2.523e-05
checks complete
```
